# Beam energies that displace carbon but not silicon in SiC

## Problem

An electron beam is to displace carbon atoms in silicon carbide and leave the silicon atoms on their sites. An atom leaves its site if a collision gives it at least the threshold energy $T_d$: 21 eV for carbon and 35 eV for silicon. The thresholds are taken as sharp and the same in all directions. The struck atom is treated as free and at rest, and each electron hit as a separate event.

(a) Neglecting indirect collisions, in which a struck atom goes on to hit another, find the window of electron kinetic energy $E$.

(b) Find where in this window the neglect of indirect collisions may spoil the result.

(c) A 150 keV beam enters a 10 µm epilayer at 300 K. Decide whether it does what is wanted, allowing for atomic motion and for the energy lost in the layer.

Masses are written as rest energies and momenta are multiplied by $c$, so that all are energies. The electron has $m=510.999$ keV. The lightest stable isotopes have $M=11.1779$ GeV ($^{12}$C) and $M=26.0603$ GeV ($^{28}$Si). Atomic masses stand in for nuclear masses; the difference, about 3 parts in $10^4$, shifts the beam energies below by less than 0.1 keV.

## A tempting solution

The atom is so heavy that it acts as a wall. In a head-on collision the electron bounces back with its momentum $p$ reversed, and the atom takes up $2p$. With $p^2=2mE$ the atom's energy is

$$T_{\max}=\frac{(2p)^2}{2M}=\frac{4mE}{M}.$$

Setting this equal to $T_d$ gives $E=MT_d/(4m)$, so that

$$E_{\rm C}=\frac{11.1779\times10^{6}\times 0.021}{4\times 510.999}\ \text{keV}=114.8\ \text{keV},$$

$$E_{\rm Si}=\frac{26.0603\times10^{6}\times 0.035}{4\times 510.999}\ \text{keV}=446.2\ \text{keV}.$$

The window would run from 115 to 446 keV.

## Where it fails

The picture of the wall is sound, and the recoiling atom is indeed slow. The fault is in $p^2=2mE$. The electron's kinetic energy is comparable with its rest energy, and the relation that holds at any speed is

$$(E+m)^2=p^2+m^2\quad\Rightarrow\quad p^2=E^2+2mE=2mE\left(1+\frac{E}{2m}\right).$$

The recoil energy is proportional to $p^2$, so the tempting solution underestimates it by the factor $1+E/2m$. At 446.2 keV this factor is $1+446.2/1022.0=1.44$, and silicon receives about 50 eV instead of 35 eV.

The error has practical consequences. A 400 keV beam lies well inside the supposed window, yet it gives silicon up to

$$35\ \text{eV}\times\frac{400}{446.2}\times\left(1+\frac{400}{1022.0}\right)\approx 44\ \text{eV},$$

which is above its threshold. The upper edge must therefore come down a long way, and the lower edge somewhat.

## Solution of (a)

### The largest recoil energy

The collision is elastic, so energy and momentum are conserved and no internal energy is excited. It is simplest in the frame where the total momentum vanishes. In the laboratory the total energy is $E+m+M$ and the total momentum is $p$. The total energy in the centre-of-mass frame, $\sqrt s$, follows from the invariant

$$\begin{aligned}
s&=(E+m+M)^2-p^2\\
&=(E+m)^2-p^2+2M(E+m)+M^2\\
&=m^2+2ME+2Mm+M^2=(M+m)^2+2ME .
\end{aligned}$$

This frame moves along the beam with velocity $V$ and Lorentz factor $\gamma$, where

$$V=\frac{p}{E+m+M},\qquad \gamma=\frac{E+m+M}{\sqrt s},\qquad \gamma V=\frac{p}{\sqrt s}.$$

The atom, at rest in the laboratory, moves backwards in this frame with momentum of magnitude $p^*=\gamma VM=Mp/\sqrt s$ and energy $\gamma M$. After the collision the two momenta are again equal and opposite. Their common magnitude is fixed by the total energy, which has not changed, so it is still $p^*$. The collision merely turns the atom's momentum through some angle $\chi$, and its component along the beam becomes $-p^*\cos\chi$.

Transforming back, the atom's laboratory energy is $\gamma(\gamma M-Vp^*\cos\chi)$. For $\chi=0$ nothing has happened and this equals $M$. The kinetic energy gained is the difference between the two:

$$T=\gamma Vp^*(1-\cos\chi)=\frac{p^{*2}}{M}(1-\cos\chi),$$

where $\gamma V=p^*/M$ was used. The largest value occurs at $\chi=\pi$, the head-on collision:

$$T_{\max}=\frac{2p^{*2}}{M}=\frac{2Mp^2}{s}=\frac{2ME(E+2m)}{(M+m)^2+2ME}. \tag{1}$$

For $m,E\ll M$ the denominator is close to $M^2$ and $T_{\max}\approx 2E(E+2m)/M$. This is the wall result $(2p)^2/2M$ with the correct momentum. A direct numerical solution of the conservation laws at 50, 150 and 400 keV, for both atoms, agrees with (1) to better than one part in $10^{10}$.

### From recoil energy to beam energy

Each species has a single threshold if $T_{\max}$ rises steadily with $E$. With $a=(M+m)^2$, the derivative of (1) has the sign of

$$(2E+2m)(a+2ME)-2M(E^2+2mE)=2a(E+m)+2ME^2>0 .$$

So it does rise. Setting $T_{\max}=T_d$ and multiplying out the denominator gives

$$2M(E^2+2mE)=T_d(M+m)^2+2MT_dE .$$

Division by $2M$ leaves

$$E^2+(2m-T_d)E-\frac{T_d(M+m)^2}{2M}=0 .$$

The product of the roots is negative, so one root is positive, and that is the threshold:

$$E_{\rm th}=\frac{T_d}{2}-m+\sqrt{\left(m-\frac{T_d}{2}\right)^2+\frac{T_d(M+m)^2}{2M}} .$$

The expression under the root expands to

$$m^2-mT_d+\frac{T_d^2}{4}+\frac{MT_d}{2}+mT_d+\frac{m^2T_d}{2M}.$$

The terms $\mp mT_d$ cancel and the rest factorizes:

$$E_{\rm th}=\frac{T_d}{2}-m+\sqrt{\left(m^2+\frac{MT_d}{2}\right)\left(1+\frac{T_d}{2M}\right)} . \tag{2}$$

Since $T_d/M$ is of order $10^{-9}$, the last bracket may be set to one. Dropping the leading $T_d/2$ as well changes the answer by 10.5 eV for carbon and 17.5 eV for silicon, which is nothing on a scale of keV. The working formula is

$$E_{\rm th}\approx\sqrt{m^2+\tfrac12MT_d}-m . \tag{3}$$

### The window

For $^{12}$C, in keV,

$$\tfrac12MT_d=11.1779\times10^{6}\times0.0105=1.1737\times10^{5},$$

$$E_{\rm C}=\sqrt{2.6112\times10^{5}+1.1737\times10^{5}}-511.0=104.2 .$$

For $^{28}$Si,

$$\tfrac12MT_d=26.0603\times10^{6}\times0.0175=4.5606\times10^{5},$$

$$E_{\rm Si}=\sqrt{2.6112\times10^{5}+4.5606\times10^{5}}-511.0=335.9 .$$

The direct window is therefore

$$\boxed{104\ \text{keV}\le E<336\ \text{keV}}$$

The lightest isotopes set both edges because $E_{\rm th}$ grows with $M$. The heavier carbon isotope $^{13}$C needs 112.2 keV, so between 104.2 and 112.2 keV only $^{12}$C is displaced. For $^{29}$Si and $^{30}$Si the thresholds are 345.4 and 354.9 keV. Using the average atomic mass of silicon would put the upper edge slightly too high for its lightest isotope.

### Reading the formula

Equation (3) depends on the atom through the product $MT_d$ alone. A window exists if this product is smaller for carbon than for silicon. Here silicon is 2.33 times heavier and its threshold is 1.67 times higher, so the products differ by a factor of 3.9. Even with equal thresholds, the lighter carbon would be displaced first.

If $MT_d/2\ll m^2$, expansion of the root gives

$$E_{\rm th}\approx m\left(1+\frac{MT_d}{4m^2}\right)-m=\frac{MT_d}{4m},$$

the tempting result. In the opposite limit $E_{\rm th}\approx\sqrt{MT_d/2}$, and the threshold grows only as the square root of the product. The ratio $MT_d/(2m^2)$ is 0.45 for carbon and 1.75 for silicon. Neither is small, and silicon is the worse case, which is why its edge moved by 110 keV and carbon's by 11 keV.

Crossing a threshold does not at once produce many displacements. Because the atom is heavy, the electron keeps nearly all its energy and hence the magnitude of its momentum. If the atom leaves with momentum $P$ at angle $\varphi$ to the beam, then

$$p^2=p^2+P^2-2pP\cos\varphi\quad\Rightarrow\quad P=2p\cos\varphi,\qquad T\approx T_{\max}\cos^2\varphi .$$

At threshold the cone of recoils with $T\ge T_d$ has zero opening angle. At 150 keV, where carbon can receive 31.5 eV, the condition $\cos^2\varphi\ge21/31.5$ gives $\varphi\le35^\circ$. A useful beam energy thus lies some way above the lower edge.

## Solution of (b)

Inside the window, a carbon atom struck by an electron may hit a silicon atom. Both atoms are slow, so Newtonian mechanics suffices. If carbon arrives with speed $v$, the centre of mass moves at $M_{\rm C}v/(M_{\rm C}+M_{\rm Si})$. In a head-on elastic collision the silicon atom, initially at rest, leaves with twice that speed. Its energy is

$$T_{\rm Si}=\frac{M_{\rm Si}}{2}\,\frac{4M_{\rm C}^2v^2}{(M_{\rm C}+M_{\rm Si})^2}=kT_{\rm C},\qquad k=\frac{4M_{\rm C}M_{\rm Si}}{(M_{\rm C}+M_{\rm Si})^2}=0.840 .$$

Silicon receives 35 eV if carbon carries $35/0.840=41.7$ eV. Putting this energy in place of $T_d$ in (2), with the mass of $^{12}$C, gives a beam energy of 191.8 keV. Here the carbon atom is allowed to spend its whole recoil energy on the silicon atom. If it must first give up its own 21 eV to leave its site, it needs $41.7+21=62.7$ eV, and the onset rises to 270.9 keV. The free-atom model does not say which is nearer the truth, since the first collision in a crystal takes place while the atom is still leaving its site. The cautious choice is the lower figure:

$$104\ \text{keV}\le E\lesssim 190\ \text{keV}.$$

This limit refers to one carbon–silicon collision. A chain through an atom of intermediate mass passes on slightly more. By mass numbers, $^{12}$C to $^{13}$C to $^{28}$Si transmits

$$\frac{4\cdot12\cdot13}{25^2}\times\frac{4\cdot13\cdot28}{41^2}=0.865,$$

which lowers the cautious onset to about 187 keV. A beam should therefore not be set right at the limit.

The lower edge is not affected. Below 104.2 keV no atom at rest receives as much as 21 eV from an electron, and passing energy from atom to atom cannot increase it. At the edge itself, a silicon recoil can hand carbon at most 7.6 eV.

A 250 keV beam shows the difference between the two windows. Silicon receives at most 24.4 eV directly, so the beam passes the test of part (a). Carbon receives up to 56.9 eV, however, and can pass on 47.8 eV, enough to displace silicon. If carbon first loses 21 eV, it can pass on only $0.840\times35.9\approx30$ eV, which is not enough. At this energy the answer depends on the details of the collision in the crystal.

## Solution of (c)

### Recoils at 150 keV

Equation (1) gives at most 31.5 eV to carbon and 13.5 eV to silicon. Carbon is displaced and silicon is not. Through a carbon recoil, silicon receives at most $0.840\times31.5=26.4$ eV. A stronger statement also holds: the largest recoil of any kind is 31.5 eV, below 35 eV, so no chain of collisions among atoms initially at rest can displace silicon after a single electron hit.

### Atomic motion

Atoms in a crystal move even at low temperature. Suppose an atom has kinetic energy $K$ in its motion along the beam when it is struck. The momenta add, so if the motion is forward

$$T'=\frac{(\sqrt{2MT}+\sqrt{2MK})^2}{2M}=(\sqrt T+\sqrt K)^2=T+2\sqrt{TK}+K .$$

For backward motion the middle term changes sign. Although $K$ is tiny, its product with the large $T$ is not, and the recoil energy is smeared by about $2\sqrt{TK}$.

To size $K$, treat the atom as an oscillator of quantum $\hbar\omega$. Its mean energy is $\hbar\omega\,[1/(e^{\hbar\omega/k_BT_0}-1)+\tfrac12]=\tfrac12\hbar\omega\coth(\hbar\omega/2k_BT_0)$ at temperature $T_0$, and half of it is kinetic:

$$K=\frac{\hbar\omega}{4}\coth\frac{\hbar\omega}{2k_BT_0}.$$

With a rough phonon energy of 100 meV and $T_0=300$ K, $K=26.1$ meV, mostly zero-point motion. For this phonon energy, cooling the sample would therefore hardly sharpen the edges; softer vibrations respond more to cooling. The smear at the carbon threshold is $2\sqrt{21\times0.0261}=1.48$ eV, and at the silicon threshold 1.91 eV.

To turn this into beam energy, differentiate $(E_{\rm th}+m)^2=m^2+MT_d/2$:

$$2(E_{\rm th}+m)\,dE_{\rm th}=\frac M2\,dT_d\quad\Rightarrow\quad\frac{dE_{\rm th}}{dT_d}=\frac{M}{4(E_{\rm th}+m)} .$$

The slope is 4.54 keV per eV for carbon and 7.69 keV per eV for silicon. The edges are thus blurred by about 7 and 15 keV, and quoting them to a tenth of a keV describes the model, not a crystal.

At 150 keV the blur hardly matters. For a direct hit to displace silicon, the atom would need $(\sqrt{35}-\sqrt{13.5})^2=5.0$ eV of motion along the beam, nearly two hundred times the mean. The route through a carbon recoil has less margin. A carbon atom moving forward with the mean energy $K$ leaves the collision with $(\sqrt{31.5}+\sqrt{0.0261})^2=33.3$ eV, and can pass at most $0.840\times33.3=28.0$ eV to a silicon atom at rest, which is still below 35 eV.

### Slowing down

The beam also loses energy to the electrons of the crystal. A beam electron of speed $\beta$ passing an atomic electron at distance $b$ gives it a sideways impulse $2r_em/(b\beta)$, where $r_e$ is the classical electron radius and $r_em$ is the Coulomb constant $e^2/4\pi\epsilon_0$. The energy given is $2r_e^2m/(b^2\beta^2)$. With $n$ electrons per volume, the loss per path length is

$$S=n\int_{b_{\min}}^{b_{\max}}\frac{2r_e^2m}{b^2\beta^2}\,2\pi b\,db=\frac{4\pi r_e^2mn}{\beta^2}\ln\frac{b_{\max}}{b_{\min}} .$$

The smallest distance is about $\hbar c/p$, where the electron's wave nature intervenes. The largest is about $\hbar c\beta/I$, beyond which the passage is too slow to excite an electron with mean excitation energy $I$. Their ratio $p\beta/I$ is of order $E/I$, and the logarithm is estimated as $\ln(E/I)$. This choice was compared with a fuller calculation, which adds a distant-collision term to a numerical integral over the Møller cross section. With the same $n$ and $I$, the two agree within 3 percent at 104.2, 150 and 250 keV.

Rough values for SiC are a density of 3.2 g/cm³, hence $n=9.61\times10^{23}$ cm⁻³, and $I=140$ eV. At 150 keV, $\beta^2=0.402$ and $S=0.85$ keV/µm. On a straight path the epilayer takes about 8.5 keV, so the beam leaves it near 141 keV. Scattering lengthens the mean path by some 15 percent and raises the mean loss to about 10 keV, which still leaves the beam well above the carbon threshold. Carbon is displaced through the whole layer.

In a thick wafer this changes. The beam falls to 104 keV after a path of about 49 µm, and the depth reached is smaller because scattering bends the path. Deeper material receives no direct displacements in this model.

### The real material

Low-energy electron irradiation is used on SiC to create defects mainly on the carbon sites, and epilayers about 10 µm thick are used in some power devices. The single sharp threshold is a simplification: in a crystal the threshold depends on the direction of recoil. By the slopes above, a change of 5 eV moves the carbon edge by about 23 keV and the silicon edge by about 38 keV. With the atoms at rest, the choice of 150 keV tolerates a change of 5 eV in either threshold. Carbon can still be displaced through the whole layer if its threshold is below about 29 eV, and silicon is safe from direct hits if its threshold exceeds 13.5 eV. The route through a carbon recoil is stricter: the silicon threshold must exceed 26.4 eV, or 28.0 eV if the carbon atom was moving forward with the mean energy $K$. Larger thermal excursions are rarer but reach further, so a silicon threshold close to these values would leave little margin. With both atoms moving and the same $K$ for each, $\sqrt{T_{\rm Si}}$ after two head-on collisions has an rms spread of $\sqrt K$; a 35 eV threshold lies nearly five such widths above 26.4 eV, a 30 eV threshold only about two. The spread of real thresholds can also exceed 5 eV: values of about 25 eV or less have been reported for silicon along some directions. With 25 eV the direct edge falls to 255 keV and the cautious indirect onset to 143 keV, below the beam energy, so the verdict on 150 keV rests on the threshold assumed. The model counts atoms that leave their sites, not defects that remain: a displaced atom may return to its vacancy, so the number of lasting defects needs a separate calculation.

For the stated thresholds, the 150 keV beam meets the requirement. The numerical output lists the main values.

## Values computed for the example and the checks

```
electron rest energy: 510.999 keV
12C rest energy: 11.1779 GeV
28Si rest energy: 26.0603 GeV
threshold Td of C: 21.0 eV
threshold Td of Si: 35.0 eV
-- beam energy at threshold, by isotope
12C: 104.2 keV
13C: 112.2 keV
28Si: 335.9 keV
29Si: 345.4 keV
30Si: 354.9 keV
width of direct window: 231.7 keV
heavy-atom formula minus exact, 12C: -10.5 eV
heavy-atom formula minus exact, 28Si: -17.5 eV
nonrelativistic threshold, 12C: 114.8 keV
nonrelativistic threshold, 28Si: 446.2 keV
edge shift per eV of Td, 12C: 4.54 keV/eV
edge shift per eV of Td, 28Si: 7.69 keV/eV
-- indirect collisions
largest fraction passed from C to Si: 0.8403
C recoil needed to displace Si: 41.7 eV
conservative indirect onset: 191.8 keV
onset if C first pays its Td: 270.9 keV
largest Si-to-C recoil at lower edge: 7.6 eV
-- thermal and zero-point motion
phonon energy, rough: 100 meV
temperature: 300 K
mean kinetic energy along beam: 26.1 meV
recoil smear at C edge: 1.48 eV
recoil smear at Si edge: 1.91 eV
beam-energy smear at C edge: 6.7 keV
beam-energy smear at Si edge: 14.7 keV
-- example beam and epilayer
beam energy: 150 keV
largest C recoil: 31.5 eV
largest Si recoil, direct: 13.5 eV
largest Si recoil, through C: 26.4 eV
Si motion energy needed for direct loss: 5.03 eV
density, rough: 3.2 g/cm3
mean excitation energy, rough: 140 eV
electron density: 9.61 1e23 per cm3
beta squared of beam: 0.402
stopping power estimate: 0.85 keV/um
layer thickness: 10 um
energy loss in layer: 8.5 keV
path until beam falls to C threshold: 49 um
-- contrast beam
beam energy: 250 keV
largest C recoil: 56.9 eV
largest Si recoil, direct: 24.4 eV
largest Si recoil, through C: 47.8 eV
```
